\section*{How stress changes the equilibrium number of vacancies and interstitials}

The loads on a stressed crystal can do work when a point defect forms. That work has two parts: the crystal relaxes around the defect, and a lattice site is added or removed at a surface. Keeping the two parts separate gives the pressure law and the in-plane stress law from one argument.

\subsection*{Premises and conventions}

\begin{itemize}
\item The crystal has one element and cubic diamond structure. Its defects are neutral, dilute and non-interacting. Temperature $T$ is fixed.
\item Tensile stress is positive. Hydrostatic pressure $p$ means $\sigma_{ij}=-p\,\delta_{ij}$.
\item $C$ is the number of defects per lattice site, and $\Omega$ is the volume per atom of the stress-free crystal.
\item The relaxation volume $V_r$ is the volume change of a stress-free crystal when one atom is taken out of its interior (vacancy) or put into its interior (interstitial), with the number of lattice sites held fixed. Expansion counts as positive. Vacancy and interstitial each have their own $V_r$.
\item Defects come to equilibrium with a flat surface, where atoms join or leave at steps. The crystal is a large block, so the change of surface energy per added site tends to zero.
\item Strains are small, and stress derivatives are taken at zero stress.
\end{itemize}

\subsection*{Step 1. From formation energy to concentration}

Let $\Phi$ be the free energy of the crystal plus the potential energy of its loads. Under pressure alone, $\Phi$ is the Gibbs energy. Equilibrium minimises $\Phi$ at fixed $T$, fixed loads and a fixed number $N$ of atoms.

With $n$ vacancies the crystal has $N+n$ sites. If $g_V$ is the cost of one vacancy, apart from the entropy of choosing its site, then
\begin{equation}
\Phi=\Phi_0+n g_V-kT\ln\frac{(N+n)!}{n!\,N!}.
\label{eq:phi}
\end{equation}

\textbf{Predict:} what does setting $\partial\Phi/\partial n=0$ give?

Stirling's formula for large $N$ and $n$ turns the derivative of the logarithm into $\ln[(N+n)/n]$. Hence
\begin{equation}
C_V=\frac{n}{N+n}=e^{-g_V/kT}.
\label{eq:cv}
\end{equation}

For $i$ interstitials, the extra atoms have left surface sites, so $N-i$ lattice sites remain. Let there be $z$ interstitial positions per site, and write $y=i/(N-i)$. The number of arrangements is the number of ways to choose $i$ out of $z(N-i)$ positions. Its logarithm has the derivative
\begin{equation}
\ln\frac{z}{y}+(1+z)\ln\!\left(1-\frac{y}{z}\right).
\label{eq:int}
\end{equation}
The second term tends to zero as $y\to0$. In the dilute limit, equating \eqref{eq:int} to $g_I/kT$ therefore gives
\begin{equation}
C_I=z\,e^{-g_I/kT}.
\label{eq:ci}
\end{equation}

The factor $z$ does not depend on stress. For either defect and any load parameter $\lambda$,
\begin{equation}
\frac{d\ln C}{d\lambda}=-\frac{1}{kT}\frac{dg}{d\lambda}.
\label{eq:master}
\end{equation}
What remains is to find how $g$ depends on load.

\subsection*{Step 2. Hydrostatic pressure}

At fixed temperature and fixed defect numbers, the Gibbs energy obeys $(\partial G/\partial p)_T=V$. Since $g$ is the difference between $G$ with and without one more defect, $dg/dp$ is the volume change on forming that defect.

\textbf{Predict:} a vacancy forms when an interior atom moves to the surface. Is the volume change $V_r$, $\Omega$, or a combination?

Both contributions count. Taking the atom out of the interior changes the volume by $V_r$. Attaching it to the surface creates a site and adds $\Omega$. An interstitial reverses the surface step: an atom leaves the surface, which removes $\Omega$, and enters the interior, which adds $V_r$. Thus
\begin{equation}
\frac{dg_V}{dp}=V_r+\Omega,\qquad
\frac{dg_I}{dp}=V_r-\Omega.
\label{eq:vol}
\end{equation}
Equation \eqref{eq:master} with $\lambda=p$ gives
\begin{equation}
\frac{d\ln C_V}{dp}=-\frac{V_r+\Omega}{kT},\qquad
\frac{d\ln C_I}{dp}=-\frac{V_r-\Omega}{kT}.
\label{eq:hydro}
\end{equation}
In each expression $V_r$ belongs to the defect named on the left.

\subsection*{Step 3. Relaxation under a general stress}

Pressure acts equally on every face, so volume was enough. Under a directional stress, the direction of each displacement matters. Start with the relaxation and leave the surface sites untouched.

Let the block have volume $V$ and uniform stress $\sigma_{ij}$. At zero stress, one defect gives the block a mean strain $P_{ij}/V$. The tensor $P_{ij}$ has the dimension of volume, and its trace is the relaxation volume:
\begin{equation}
P_{11}+P_{22}+P_{33}=V_r.
\label{eq:trace}
\end{equation}
With mean strain $e_{ij}$, elastic stiffness $c_{ijkl}$ and repeated indices summed, the elastic energy plus load energy is
\begin{equation}
\Phi_{\rm el}=V\left[\tfrac12\Big(e_{ij}-\tfrac{P_{ij}}{V}\Big)c_{ijkl}\Big(e_{kl}-\tfrac{P_{kl}}{V}\Big)-\sigma_{ij}e_{ij}\right].
\label{eq:el}
\end{equation}

\textbf{Predict:} after minimising over $e_{ij}$, does the term linear in stress contain the stiffness?

The minimum lies at $e_{ij}=P_{ij}/V+S_{ijkl}\sigma_{kl}$, where $S_{ijkl}$ is the compliance, the inverse of the stiffness. Substitution gives
\begin{equation}
\Phi_{\rm el}=-\sigma_{ij}P_{ij}-\tfrac12V\sigma_{ij}S_{ijkl}\sigma_{kl}.
\label{eq:elmin}
\end{equation}
The stiffness has dropped out of the linear term. The quadratic term is also present without the defect, and a change of compliance caused by the defect alters $\Phi_{\rm el}$ at second order in stress. To first order, relaxation therefore changes the formation energy by $-\sigma_{ij}P_{ij}$.

\subsection*{Step 4. Average over orientations}

A defect may relax more along one axis than another. It then has several orientations $\alpha$, related by crystal symmetry and equal in energy at zero stress. In the dilute limit each orientation is a species of its own, so $C$ is a sum of Boltzmann factors. The relaxation part of its stress dependence is
\begin{equation}
C\propto\sum_\alpha \exp\!\left(\frac{\sigma_{ij}P^{(\alpha)}_{ij}}{kT}\right).
\label{eq:orient}
\end{equation}
Differentiating $\ln C$ at zero stress gives equal weight to every orientation, so the average of $P^{(\alpha)}_{ij}$ is what enters.

\textbf{Predict:} what form can this average have in a cubic crystal?

Twofold rotations about the cube axes reverse the signs of off-diagonal elements, so their averages vanish. Threefold rotations about a body diagonal interchange the three diagonal elements, so their averages are equal. Rotations preserve the trace, and \eqref{eq:trace} then fixes
\begin{equation}
\langle P_{ij}\rangle=\tfrac13V_r\,\delta_{ij}.
\label{eq:iso}
\end{equation}
The relaxation work per defect, to first order and averaged over orientations, is
\begin{equation}
w_{\rm relax}=\tfrac13V_r(\sigma_{11}+\sigma_{22}+\sigma_{33}).
\label{eq:wrelax}
\end{equation}

\subsection*{Step 5. The work at the surface}

Now let the source be a face of area $A$ whose normal is a cube axis $\nu$. A vacancy adds one site there. Averaged over the face, the surface moves outward by $\Omega/A$ against or with a normal force $\sigma_{\nu\nu}A$. The load does the work
\begin{equation}
w_{\rm site}=\sigma_{\nu\nu}A\,\frac{\Omega}{A}=\sigma_{\nu\nu}\Omega.
\label{eq:wsite}
\end{equation}
For an interstitial a site disappears, and the sign is reversed. There is no sum over $\nu$.

The added site must also fit the strained crystal next to it. The associated energy is a product of stress, strain and $\Omega$. Since strain is proportional to stress, this energy is quadratic and does not contribute to the derivative at zero stress.

Work done by the loads lowers $g$. Combining \eqref{eq:wrelax} and \eqref{eq:wsite} in \eqref{eq:master} gives, for a small stress increment from zero,
\begin{equation}
d\ln C=\frac{1}{kT}\left[\frac{V_r}{3}\,(d\sigma_{11}+d\sigma_{22}+d\sigma_{33})\pm\Omega\,d\sigma_{\nu\nu}\right],
\label{eq:general}
\end{equation}
with the upper sign for vacancies and the lower sign for interstitials.

As a check, set every normal stress increment to $-dp$. The bracket becomes $-(V_r\pm\Omega)\,dp$, which reproduces \eqref{eq:hydro}.

\subsection*{Step 6. In-plane stress with a free surface}

Consider a wafer with its normal along axis 3 and equal in-plane stresses $\sigma_{11}=\sigma_{22}=s$. Its broad face is free, so $\sigma_{33}=0$. Defects form and vanish at this face, hence $\nu=3$.

\textbf{Predict:} which term distinguished vacancies from interstitials, and what happens to it here?

The distinguishing term is $\pm\Omega\,d\sigma_{33}$, and it vanishes: the free face moves without any normal force on it. The trace of the stress increment is $2\,ds$. For both defects,
\begin{equation}
\boxed{\left.\frac{d\ln C}{ds}\right|_{s=0}=\frac{2}{3}\frac{V_r}{kT}.}
\label{eq:biax}
\end{equation}
The form is shared, but the value of $V_r$ is not. A defect with $V_r<0$ becomes less soluble under in-plane tension, and a defect with $V_r>0$ becomes more soluble.

\textbf{Predict:} would a side face, with its normal along axis 1, set the same vacancy concentration?

There $\sigma_{\nu\nu}=s$, and \eqref{eq:general} gives
\begin{equation}
\left.\frac{d\ln C_V}{ds}\right|_{\rm side}=\frac{1}{kT}\left(\frac23V_r+\Omega\right).
\label{eq:side}
\end{equation}
To first order, the logarithms of the vacancy concentrations set by the side face and the broad face differ by $s\Omega/kT$. One uniform concentration cannot satisfy both sources when $s$ is small and nonzero. This is why the source belongs to the statement of \eqref{eq:biax}.

The product $C_VC_I$ offers another check. When \eqref{eq:general} is added for the two defects at the same face, the terms in $\Omega$ cancel. This agrees with the recombination of a vacancy and an interstitial inside the crystal, which creates and removes no surface site.

\subsection*{Numerical illustration: vacancies at 1000 $^\circ$C and 1 GPa}

Take a model crystal of silicon type with an assumed atomic volume $\Omega=20$ \AA$^3$ and an assumed vacancy relaxation volume $V_r=-5$ \AA$^3$. Both volumes are held constant between zero stress and the final load. The results belong to this model.

\textbf{Predict:} the vacancy relaxes inward. Will pressure therefore increase its concentration?

The added surface site has to be counted too. The volume change on formation is
\begin{equation}
V_r+\Omega=15\ \text{\AA}^3.
\label{eq:vf}
\end{equation}
It is positive, so pressure opposes vacancy formation. At $T=1273.15$ K the thermal energy is $kT=110$ meV, while the work against pressure is $p(V_r+\Omega)=93.6$ meV. Integrating \eqref{eq:hydro} from zero pressure gives
\begin{equation}
\frac{C_V(p)}{C_V(0)}=\exp\!\left[-\frac{p(V_r+\Omega)}{kT}\right]=0.426.
\label{eq:num}
\end{equation}

Now replace the pressure by in-plane compression of the same magnitude, $s=-p$, with the broad face free. Assume that the relaxation is isotropic and that the linear stress dependence of $g_V$ holds up to this load. Then \eqref{eq:biax} integrates to
\begin{equation}
\frac{C_V(s)}{C_V(0)}=\exp\!\left[\frac{2V_rs}{3kT}\right]=1.21.
\label{eq:numb}
\end{equation}
Hydrostatic compression lowers the vacancy concentration of the model crystal, whereas in-plane compression raises it. The reversal comes from the surface site: creating it costs $p\Omega$ under pressure and no first-order work at the free face.